# Heavier oxygen in classical hafnia: slower motion, same equilibrium: a program that tests the result

```python
"""
Result under test: for classical nuclei the oxygen mass changes the speed of
motion, but not the equilibrium polarization distribution or the transition
temperature Tc.
Model: cell i has s_i = x_Hf - x_O and the energy is
  sum_i W(s_i) - (J/2N) (sum_i s_i)^2,   W(s) = E_b (s^2/s0^2 - 1)^2.
Relative motion has the reduced mass mu, 1/mu = 1/m_O + 1/m_Hf.
Polarization = charge * s / cell volume. For many cells J <s^2>_free = k Tc.
Internal units: nm, ps, eV, K; masses in amu are converted to eV ps^2/nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq

KB = const.k / const.e
HBAR = const.hbar / const.e * 1e12
AMU = const.atomic_mass * 1e6 / const.e

S0, E_B, J = 0.04, 0.08, 40.0            # nm, eV, eV/nm^2
CHARGE, VOLUME = 2.5, 0.034              # e, nm^3
M_O, M_HF, FACTOR = 16.0, 178.5, 4.0     # amu, amu, oxygen mass multiplier
TO_POL = CHARGE * const.e * 1e20 / VOLUME   # uC/cm2 per nm


def well(s):
    return E_B * (s**2 / S0**2 - 1)**2


def force(s, coupling):
    """Minus the energy derivative by s; cells run along the first axis."""
    return (4 * E_B / S0**2) * s * (1 - s * s / S0**2) + coupling * s.mean(axis=0)


def reduced(m_o, m_hf=M_HF):
    return m_o * m_hf / (m_o + m_hf)


mu_light, mu_heavy = reduced(M_O), reduced(FACTOR * M_O)
stretch = np.sqrt(mu_heavy / mu_light)

# ---------- classical statistics by quadrature (no mass enters) ----------
grid = np.linspace(-0.12, 0.12, 2401)
step = grid[1] - grid[0]


def classical_mean(f, T, field=0.0):
    expo = (-well(grid) + field * grid) / (KB * T)
    w = np.exp(expo - expo.max())
    return np.sum(w * f) / np.sum(w)


Tc = brentq(lambda T: J * classical_mean(grid**2, T) - KB * T, 200, 2000)
trial = np.linspace(0.0005, 0.08, 400)


def excess(T):
    return np.array([classical_mean(grid, T, J * m) - m for m in trial])


# an ordered solution exists just below Tc and none, at any size, just above
assert excess(0.99 * Tc).max() > 0
assert excess(1.01 * Tc).max() < 0

temps = Tc * np.array([0.8, 1.0, 1.2])
N_CELLS = 8


def group_distribution(T):
    """Distribution of mean s in a group of N_CELLS, by repeated convolution."""
    ds = 0.002
    s = ds * np.arange(-50, 51)
    one = np.exp(-well(s) / (KB * T))
    total = one.copy()
    for _ in range(N_CELLS - 1):
        total = np.convolve(total, one)
    sums = ds * (np.arange(total.size) - total.size // 2)
    p = total * np.exp(J * sums**2 / (2 * N_CELLS * KB * T))
    return sums / N_CELLS, p / p.sum()


# ---------- molecular dynamics with explicit O and Hf coordinates ----------
DT, BLOCK, N_BLOCKS, BURN = 0.003, 64, 140, 47


def dynamics(m_o, coupling, cells, groups, seed):
    """Newtonian blocks with fresh thermal velocities at the start of each."""
    rng = np.random.default_rng(seed)
    shape = (cells, 3, groups)
    s = S0 * rng.choice([-1.0, 1.0], size=shape)
    s[:, :, ::2] = S0                      # half the groups start ordered
    x_o, x_hf = -s, np.zeros(shape)
    mass_o, mass_hf = m_o * AMU, M_HF * AMU
    kT = KB * temps[:, None]
    f = force(s, coupling)
    samples, flips = [], 0
    up = s[:, 1] > 0
    for block in range(N_BLOCKS):
        v_o = rng.standard_normal(shape) * np.sqrt(kT / mass_o)
        v_hf = rng.standard_normal(shape) * np.sqrt(kT / mass_hf)
        v_o -= f * (0.5 * DT / mass_o)
        v_hf += f * (0.5 * DT / mass_hf)
        for k in range(BLOCK):
            x_o += DT * v_o
            x_hf += DT * v_hf
            s = x_hf - x_o
            f = force(s, coupling)
            v_o -= f * (DT / mass_o)
            v_hf += f * (DT / mass_hf)
            now_up = s[:, 1] > 0
            if block >= BURN:
                flips += np.count_nonzero(now_up != up)
                if k % 16 == 15:
                    samples.append(s.mean(axis=0))
            up = now_up
    duration = (N_BLOCKS - BURN) * BLOCK * DT
    return np.array(samples), flips / (duration * cells * groups)


p_zero = np.exp(-well(0.0) / (KB * Tc)) / (np.sum(np.exp(-well(grid) / (KB * Tc))) * step)
md = {}
for name, m_o, mu, seed in (("light", M_O, mu_light, 11),
                            ("heavy", FACTOR * M_O, mu_heavy, 23)):
    free, rate = dynamics(m_o, 0.0, 1, 2000, seed)
    s2 = (free**2).mean(axis=(0, 2))
    Tc_md = np.polyval(np.polyfit(J * s2 - KB * temps, temps, 2), 0.0)
    rate_formula = p_zero * np.sqrt(2 * KB * Tc / (np.pi * mu * AMU))
    assert abs(Tc_md / Tc - 1) < 0.015      # sampling and time-step error
    assert abs(rate / rate_formula - 1) < 0.03
    coupled, _ = dynamics(m_o, J, N_CELLS, 800, seed + 1)
    size = np.abs(coupled)
    mean_abs = size.mean(axis=(0, 2))
    error = size.mean(axis=0).std(axis=1) / np.sqrt(size.shape[2])
    md[name] = dict(Tc=Tc_md, rate=rate, formula=rate_formula,
                    pol=mean_abs * TO_POL, err=error * TO_POL,
                    sorted=np.sort(size[:, 1].ravel()))

exact_abs = []
for T in temps:
    m, p = group_distribution(T)
    exact_abs.append(np.sum(np.abs(m) * p) * TO_POL)
exact_abs = np.array(exact_abs)
m, p = group_distribution(Tc)
half_bin = 0.5 * (m[1] - m[0])
edges = m[m >= 0] + half_bin
exact_cdf = np.array([p[np.abs(m) < e].sum() for e in edges])
for name in md:
    r = md[name]
    r["cdf"] = np.searchsorted(r["sorted"], edges) / r["sorted"].size
    r["gap"] = np.abs(r["cdf"] - exact_cdf).max()
    assert r["gap"] < 0.04                  # finite number of independent samples
    assert np.all(np.abs(r["pol"] / exact_abs - 1) < 0.05)
rate_ratio = md["light"]["rate"] / md["heavy"]["rate"]
assert abs(rate_ratio / stretch - 1) < 0.04
gap_between = np.abs(md["light"]["cdf"] - md["heavy"]["cdf"]).max()


# ---------- Newtonian trajectories without thermostat ----------
def trajectory(m_o, m_hf, slow, times):
    """Three coupled cells; starting velocities are divided by slow."""
    s_start = S0 * np.array([-1.0, 1.0, 0.9])
    u = np.array([1.5, 0.3, -0.2]) / slow    # nm/ps
    y0 = np.concatenate([-s_start, np.zeros(3), -u, np.zeros(3)])

    def rhs(t, y):
        f = force(y[3:6] - y[:3], J)
        return np.concatenate([y[6:], -f / (m_o * AMU), f / (m_hf * AMU)])

    def reversal(t, y):
        return y[3] - y[0]

    sol = solve_ivp(rhs, (0, times[-1]), y0, method="DOP853", t_eval=times,
                    events=reversal, rtol=1e-10, atol=1e-13)
    return sol.y[:6], sol.t_events[0][0]


clock = np.linspace(0, 1.0, 101)
path, t_rev = trajectory(M_O, M_HF, 1.0, clock)
path_o, t_rev_o = trajectory(FACTOR * M_O, M_HF, stretch, stretch * clock)
root = np.sqrt(FACTOR)
path_all, t_rev_all = trajectory(FACTOR * M_O, FACTOR * M_HF, root, root * clock)
assert np.abs((path[3:] - path[:3]) - (path_o[3:] - path_o[:3])).max() < 1e-5
assert np.abs(path - path_all).max() < 1e-5

# ---------- frequency bounds in a general two-species spring network ----------
rng = np.random.default_rng(5)
a = rng.standard_normal((12, 12))
springs = a @ a.T + 0.5 * np.eye(12)
is_o = np.arange(12) % 3 != 0                # two O for each Hf
w_light = np.sqrt(eigh(springs, np.diag(np.where(is_o, M_O, M_HF)), eigvals_only=True))
w_heavy = np.sqrt(eigh(springs, np.diag(np.where(is_o, FACTOR * M_O, M_HF)),
                       eigvals_only=True))
slowing = w_light / w_heavy
assert slowing.min() >= 1 - 1e-9 and slowing.max() <= root + 1e-9

# ---------- neglected effect: quantum nuclei ----------
q = np.linspace(-0.12, 0.12, 241)
dq = q[1] - q[0]
diff = np.subtract.outer(np.arange(q.size), np.arange(q.size))
kin = np.where(diff == 0, np.pi**2 / 3,
               2.0 * (-1.0)**diff / np.where(diff == 0, 1, diff)**2)


def levels(mu, field):
    h = HBAR**2 / (2 * mu * AMU * dq**2) * kin + np.diag(well(q) - field * q)
    e, v = np.linalg.eigh(h)
    return e - e[0], (v**2 * q[:, None]).sum(axis=0)


def thermal(lev, T):
    w = np.exp(-lev[0] / (KB * T))
    return np.sum(w * lev[1]) / np.sum(w)


def quantum_Tc(mu):
    small = 0.01                             # eV/nm, weak probing field
    lev = levels(mu, small)
    return brentq(lambda T: J * thermal(lev, T) / small - 1, 0.6 * Tc, 1.3 * Tc)


Tq_light, Tq_heavy = quantum_Tc(mu_light), quantum_Tc(mu_heavy)
Tq_limit = quantum_Tc(10 * mu_light)
shift_ratio = (Tq_light - Tc) / (Tq_heavy - Tc)
assert abs(Tq_limit / Tc - 1) < 0.003
assert abs(shift_ratio / (mu_heavy / mu_light) - 1) < 0.15

T_USE = 300.0
s_cl = brentq(lambda x: classical_mean(grid, T_USE, J * x) - x, 0.5 * S0, 2 * S0)
s_q = [brentq(lambda x: thermal(levels(mu, J * x), T_USE) - x, 0.5 * S0, 2 * S0,
              xtol=1e-8) for mu in (mu_light, mu_heavy)]
quantum_energy = HBAR * np.sqrt(8 * E_B / S0**2 / (mu_light * AMU))

# ---------- neglected effect: short-range correlations ----------
# Two-state cells on a tree with six neighbours: a bias is passed to five others.
NEIGHBOURS = 6
K_crit = np.arctanh(1 / (NEIGHBOURS - 1))
tree_ratio = 1 / (NEIGHBOURS * K_crit)


def surviving_bias(K):
    h = 1.0
    for _ in range(4000):
        h = (NEIGHBOURS - 1) * np.arctanh(np.tanh(K) * np.tanh(h))
    return h


assert surviving_bias(1.02 * K_crit) > 0.05
assert surviving_bias(0.98 * K_crit) < 1e-6

# ---------- neglected effect: second oxygen riding with hafnium ----------
stretch_rider = np.sqrt(reduced(FACTOR * M_O, M_HF + FACTOR * M_O)
                        / reduced(M_O, M_HF + M_O))

L, H = md["light"], md["heavy"]
print(f"displacement s0 {S0} nm, local barrier {E_B} eV, J {J} eV/nm2")
print(f"charge {CHARGE} e, volume {VOLUME} nm3, s0 polarization {S0*TO_POL:.1f} uC/cm2")
print(f"masses: O {M_O} amu, heavy O {FACTOR*M_O} amu, Hf {M_HF} amu")
print(f"reduced mass: light {mu_light:.2f} amu, heavy {mu_heavy:.2f} amu")
print(f"time stretch, O only heavier: {stretch:.3f}; all masses x4: {root:.3f}")
print(f"classical Tc by quadrature: {Tc:.1f} K, kTc {KB*Tc:.4f} eV")
print(f"rms s of free cell at Tc: {np.sqrt(classical_mean(grid**2, Tc)):.4f} nm")
print(f"Tc from MD: light {L['Tc']:.1f} K, heavy {H['Tc']:.1f} K")
print(f"MD time step {DT*1e3:.0f} fs, run length {N_BLOCKS*BLOCK*DT:.1f} ps")
print(f"MD discarded start {BURN*BLOCK*DT:.1f} ps, velocity refresh {BLOCK*DT*1e3:.0f} fs")
print(f"density p(0) of free cell at Tc: {p_zero:.3f} per nm")
print(f"sign changes per free cell at Tc, MD light: {L['rate']:.3f} per ps")
print(f"sign changes per free cell at Tc, formula light: {L['formula']:.3f} per ps")
print(f"sign changes per free cell at Tc, MD heavy: {H['rate']:.3f} per ps")
print(f"sign changes per free cell at Tc, formula heavy: {H['formula']:.3f} per ps")
print(f"MD ratio of sign-change rates light/heavy: {rate_ratio:.3f}")
print(f"mean |P| in groups of {N_CELLS} coupled cells, uC/cm2 (standard error):")
for i, T in enumerate(temps):
    print(f"  {T:.0f} K: exact {exact_abs[i]:.2f}, light {L['pol'][i]:.2f} "
          f"({L['err'][i]:.2f}), heavy {H['pol'][i]:.2f} ({H['err'][i]:.2f})")
print("largest gap in cumulative distribution of |P| at Tc:")
print(f"  light-exact {L['gap']:.4f}, heavy-exact {H['gap']:.4f}, "
      f"light-heavy {gap_between:.4f}")
print(f"first sign change of one cell's s in test trajectory: light {t_rev*1e3:.2f} fs")
print(f"  heavy O {t_rev_o*1e3:.2f} fs, all masses x4 {t_rev_all*1e3:.2f} fs")
print(f"spring network slowing factors: {slowing.min():.3f} to {slowing.max():.3f}")
print(f"vibration quantum in the well, light: {quantum_energy*1e3:.1f} meV")
print(f"quantum Tc: light {Tq_light:.1f} K, heavy {Tq_heavy:.1f} K")
print(f"quantum shift of Tc: light {Tq_light-Tc:.2f} K, heavy {Tq_heavy-Tc:.2f} K")
print(f"ratio of shifts {shift_ratio:.2f}, ratio of reduced masses {mu_heavy/mu_light:.2f}")
print(f"P at {T_USE:.0f} K, many cells: classical {s_cl*TO_POL:.2f} uC/cm2")
print(f"  quantum light {s_q[0]*TO_POL:.2f}, quantum heavy {s_q[1]*TO_POL:.2f} uC/cm2")
print(f"six-neighbour tree Tc / mean-field Tc (two-state cells): {tree_ratio:.3f}")
print(f"time stretch if second O rides with Hf: {stretch_rider:.3f}")
print("tests ok")
```

It prints:

```
displacement s0 0.04 nm, local barrier 0.08 eV, J 40.0 eV/nm2
charge 2.5 e, volume 0.034 nm3, s0 polarization 47.1 uC/cm2
masses: O 16.0 amu, heavy O 64.0 amu, Hf 178.5 amu
reduced mass: light 14.68 amu, heavy 47.11 amu
time stretch, O only heavier: 1.791; all masses x4: 2.000
classical Tc by quadrature: 620.4 K, kTc 0.0535 eV
rms s of free cell at Tc: 0.0366 nm
Tc from MD: light 620.3 K, heavy 620.7 K
MD time step 3 fs, run length 26.9 ps
MD discarded start 9.0 ps, velocity refresh 192 fs
density p(0) of free cell at Tc: 3.410 per nm
sign changes per free cell at Tc, MD light: 1.612 per ps
sign changes per free cell at Tc, formula light: 1.613 per ps
sign changes per free cell at Tc, MD heavy: 0.902 per ps
sign changes per free cell at Tc, formula heavy: 0.900 per ps
MD ratio of sign-change rates light/heavy: 1.787
mean |P| in groups of 8 coupled cells, uC/cm2 (standard error):
  496 K: exact 31.55, light 31.36 (0.20), heavy 31.80 (0.20)
  620 K: exact 24.94, light 24.83 (0.14), heavy 25.04 (0.15)
  744 K: exact 21.36, light 21.28 (0.11), heavy 21.30 (0.11)
largest gap in cumulative distribution of |P| at Tc:
  light-exact 0.0047, heavy-exact 0.0039, light-heavy 0.0073
first sign change of one cell's s in test trajectory: light 29.46 fs
  heavy O 52.76 fs, all masses x4 58.92 fs
spring network slowing factors: 1.091 to 1.979
vibration quantum in the well, light: 33.7 meV
quantum Tc: light 615.0 K, heavy 618.7 K
quantum shift of Tc: light -5.40 K, heavy -1.69 K
ratio of shifts 3.20, ratio of reduced masses 3.21
P at 300 K, many cells: classical 48.09 uC/cm2
  quantum light 47.57, quantum heavy 47.93 uC/cm2
six-neighbour tree Tc / mean-field Tc (two-state cells): 0.822
time stretch if second O rides with Hf: 1.851
tests ok
```
